\section*{Heat capacity of the ionisation equilibrium of donors}

\section{The result and its conventions}

Heating a doped semiconductor out of freeze-out supplies two kinds of energy to its donor electrons: kinetic energy to those already in the band, and ionisation energy to those still bound. This tutorial derives the resulting heat capacity in two ways.

A crystal of fixed volume $V$ contains $N=N_DV$ donors and no acceptors. A neutral donor holds one electron and has $g$ states of equal energy. An ionised donor has one state. The donor level lies at $E_d=E_c-E_D$, where $E_c$ is the conduction band edge and $E_D>0$ is the ionisation energy. The constants $g$, $E_D$ and the effective mass do not depend on temperature. The band is parabolic, its electrons are nondegenerate, and holes are left out. The ionised fraction is $\alpha$, so neutrality gives the electron density $n=\alpha N_D$.

Energies are counted from the state in which every donor is neutral. $C$ is the heat capacity per unit volume of the donor electrons; the lattice is not included. With the abbreviations
\begin{equation}
s=\frac{E_D}{kT},\qquad b=s+\frac32,\qquad f(\alpha)=\frac{\alpha(1-\alpha)}{2-\alpha},
\end{equation}
the result is
\begin{equation}
C=N_Dk\left[\frac32\,\alpha+f(\alpha)\,b^2\right].
\label{eq:C}
\end{equation}
The first term is the heat capacity of a classical gas with a fixed number of electrons. The second, called the latent part $C_{\rm lat}$, comes from the change in that number. Its integral over temperature is
\begin{equation}
\int_{T_1}^{T_2}C_{\rm lat}\,dT=N_D\int_{\alpha_1}^{\alpha_2}\left(E_D+\frac32kT\right)d\alpha ,
\label{eq:latent}
\end{equation}
where $\alpha_1$ and $\alpha_2$ are the ionised fractions at $T_1$ and $T_2$. Over the full range from $\alpha=0$ to $\alpha=1$, this is $N_D$ times the mean of $E_D+\frac32kT$, with equal weight for equal steps of $\alpha$.

\section{First derivation: differentiate the mean energy}

\textbf{Step 1: electrons in the band.} Let $\varepsilon$ be the energy above $E_c$. In a parabolic band the density of states per volume is $M\sqrt{\varepsilon}$ with a constant $M$ that includes spin. With Boltzmann occupation and Fermi level $E_F$,
\begin{equation}
n=\int_0^\infty M\sqrt{\varepsilon}\;e^{(E_F-E_c-\varepsilon)/kT}\,d\varepsilon
=N_c\,e^{(E_F-E_c)/kT},
\end{equation}
where $N_c=M\,\Gamma(3/2)\,(kT)^{3/2}$. Hence $N_c\propto T^{3/2}$. The mean kinetic energy follows from the same distribution:
\begin{equation}
\langle\varepsilon\rangle=kT\,\frac{\Gamma(5/2)}{\Gamma(3/2)}=\frac32kT .
\end{equation}

\textbf{Step 2: electrons on the donors.} Relative to the ionised state, each of the $g$ neutral states has the statistical weight $e^{(E_F-E_d)/kT}$. Therefore
\begin{equation}
\frac{1-\alpha}{\alpha}=g\,e^{(E_F-E_d)/kT}.
\end{equation}

\textbf{Step 3: eliminate the Fermi level.} Step 1 gives $e^{E_F/kT}=(n/N_c)\,e^{E_c/kT}$. Inserting this and $n=\alpha N_D$ into Step 2 gives the mass-action law
\begin{equation}
\frac{\alpha^2}{1-\alpha}=\kappa,\qquad
\kappa=\frac{N_c}{gN_D}\,e^{-E_D/kT}.
\label{eq:mass}
\end{equation}
Its positive root is
\begin{equation}
\alpha=\frac{2}{1+\sqrt{1+4/\kappa}} .
\label{eq:alpha}
\end{equation}

\textbf{Step 4: temperature dependence of the ionised fraction.} Take the logarithm of (\ref{eq:mass}) and differentiate with respect to $\ln T$. On the right, $N_c$ contributes $3/2$ and the exponential contributes $E_D/kT$. On the left,
\begin{equation}
\frac{d}{d\alpha}\left[2\ln\alpha-\ln(1-\alpha)\right]=\frac2\alpha+\frac1{1-\alpha}=\frac{2-\alpha}{\alpha(1-\alpha)}=\frac1{f(\alpha)} .
\end{equation}
It follows that
\begin{equation}
T\,\frac{d\alpha}{dT}=f(\alpha)\,b .
\label{eq:dadT}
\end{equation}
Both factors are positive for $0<\alpha<1$, so $\alpha$ rises with temperature.

\textbf{Step 5: energy and heat capacity.} Each ionised donor contributes $E_D$ plus the mean kinetic energy of its electron. The energy per volume is
\begin{equation}
U=N_D\,\alpha\left(E_D+\frac32kT\right).
\end{equation}
The product rule gives
\begin{equation}
C=\frac{dU}{dT}=\frac32N_Dk\,\alpha+N_D\left(E_D+\frac32kT\right)\frac{d\alpha}{dT}.
\label{eq:split}
\end{equation}
Since $E_D+\frac32kT=kT\,b$, inserting (\ref{eq:dadT}) turns the last term into $N_Dk\,f(\alpha)\,b^2$. This is (\ref{eq:C}).

\textbf{Step 6: latent energy.} The last term of (\ref{eq:split}) contains $d\alpha/dT$. Multiplying it by $dT$ and changing the integration variable to $\alpha$ gives (\ref{eq:latent}).

\section{Second derivation: count states and use energy fluctuations}

This route uses neither a Fermi level nor the derivative of the mass-action law. It treats the crystal as a closed set of $N$ electrons in contact with a heat bath.

\textbf{Step 1: heat capacity from a variance.} Let $E$ be the energy of a microstate, $\beta=1/kT$ and $Z=\sum e^{-\beta E}$. Then $\langle E\rangle=-\partial\ln Z/\partial\beta$, and a second differentiation gives
\begin{equation}
\mathrm{Var}(E)=\frac{\partial^2\ln Z}{\partial\beta^2}=-\frac{\partial\langle E\rangle}{\partial\beta}=kT^2\,\frac{\partial\langle E\rangle}{\partial T}.
\end{equation}
Hence $CV=\mathrm{Var}(E)/kT^2$.

\textbf{Step 2: weight of $j$ ionised donors.} There are $\binom Nj$ ways to choose the ionised donors, and the neutral ones contribute $g^{N-j}$ states. One band electron has the kinetic partition function $VN_c$. For $j$ indistinguishable nondegenerate electrons this becomes $(VN_c)^j/j!$. Apart from the common factor $g^N$, the weight of $j$ is
\begin{equation}
w_j=\binom Nj\frac{(\kappa N)^j}{j!},\qquad
\kappa N=\frac{VN_c}{g}\,e^{-E_D/kT}.
\label{eq:w}
\end{equation}
The quantity $\kappa$ is the one defined in (\ref{eq:mass}), because $N=N_DV$.

\textbf{Step 3: mean and variance of $j$.} Put $j=xN$. Stirling's formula gives $\ln w_j=N\varphi(x)$ plus terms of order $\ln N$, with
\begin{equation}
\varphi(x)=-2x\ln x-(1-x)\ln(1-x)+x+x\ln\kappa .
\end{equation}
The first two derivatives are
\begin{equation}
\varphi'(x)=\ln\frac{\kappa(1-x)}{x^2},\qquad
\varphi''(x)=-\frac2x-\frac1{1-x}.
\end{equation}
The second derivative is negative, and $\varphi'$ runs from $+\infty$ at $x=0$ to $-\infty$ at $x=1$. There is therefore one maximum, at the $x=\alpha$ that satisfies $\alpha^2=\kappa(1-\alpha)$. By Laplace's method, as $N\to\infty$ at fixed $N_D$,
\begin{equation}
\frac{\langle j\rangle}{N}\to\alpha,\qquad
\frac{\mathrm{Var}(j)}{N}\to-\frac1{\varphi''(\alpha)}=f(\alpha).
\label{eq:varj}
\end{equation}
The function $f$ is thus the variance of the number of ionised donors, per donor.

\textbf{Step 4: variance of the energy.} At fixed $j$ the kinetic energies are independent, each with a probability density proportional to $\sqrt\varepsilon\,e^{-\varepsilon/kT}$. Each has mean $\frac32kT$ and variance
\begin{equation}
(kT)^2\left[\frac{\Gamma(7/2)}{\Gamma(3/2)}-\frac94\right]=\frac32(kT)^2 .
\end{equation}
At fixed $j$ the total energy therefore has mean $j\left(E_D+\frac32kT\right)=j\,kT\,b$ and variance $\frac32j(kT)^2$. The law of total variance adds the mean of the conditional variance to the variance of the conditional mean:
\begin{equation}
\mathrm{Var}(E)=\frac32(kT)^2\langle j\rangle+(kT\,b)^2\,\mathrm{Var}(j).
\end{equation}
Dividing by $kT^2V$ and inserting (\ref{eq:varj}) gives (\ref{eq:C}).

\textbf{Step 5: latent energy.} Differentiating the canonical average of $j$ in the same way as $\langle E\rangle$ gives $d\langle j\rangle/dT=\mathrm{Cov}(j,E)/kT^2$. The conditional mean of $E$ is $j\,kT\,b$, so $\mathrm{Cov}(j,E)=kT\,b\,\mathrm{Var}(j)$. Consequently
\begin{equation}
\frac{(kT\,b)^2\,\mathrm{Var}(j)}{kT^2}=kT\,b\,\frac{d\langle j\rangle}{dT}.
\end{equation}
The left side is $V C_{\rm lat}$. Dividing by $V$, using $\langle j\rangle=\alpha N$ and integrating over $T$ gives (\ref{eq:latent}) again.

\section{What each route assumes}

Both routes use the premises of the first section: fixed volume, no acceptors or holes, temperature-independent $g$, $E_D$ and effective mass, a parabolic band and nondegenerate electrons. Both also treat the donors as independent of one another and the band electrons as non-interacting.

The first route further assumes that band and donors share one Fermi level and that neutrality holds for the average densities. It needs mean values and their temperature derivatives, but no information about fluctuations.

The second route assumes a canonical ensemble with a fixed number of electrons, and a large number of donors so that Laplace's method applies. It needs second moments. It also needs microstate energies that do not change with temperature: if $E_D$ varied with $T$, differentiating $Z$ would produce additional terms in $dE_D/dT$, and Step 1 would no longer hold as written.

\section{Why there is a peak, and where}

\textbf{Existence.} From $\alpha^2=\kappa(1-\alpha)$ follow the bounds $\alpha<\sqrt\kappa$ and $1-\alpha<1/\kappa$. Since $f<\alpha$ and $f<1-\alpha$,
\begin{equation}
\frac{C_{\rm lat}}{N_Dk}<b^2\sqrt\kappa
\qquad\text{and}\qquad
\frac{C_{\rm lat}}{N_Dk}<\frac{b^2}{\kappa}.
\end{equation}
As $T\to0$ the exponential in $\kappa$ drives the first bound to zero. As $T\to\infty$ the second bound falls as $T^{-3/2}$. The latent part is positive and continuous in between, so it has a maximum. The same bounds make its integral over all temperatures finite, which justifies using (\ref{eq:latent}) from $\alpha=0$ to $\alpha=1$ within the model.

\textbf{Position.} Differentiating $f$ gives
\begin{equation}
f'(\alpha)=1-\frac{2}{(2-\alpha)^2}.
\end{equation}
With $d\alpha/d\ln T=fb$ and $db/d\ln T=-s$, the derivative of the full heat capacity is
\begin{equation}
\frac{d}{d\ln T}\,\frac{C}{N_Dk}=f\,b\left[\frac32+f'(\alpha)\,b^2-2s\right].
\end{equation}
The first term in the bracket comes from the gas part. The maxima therefore obey
\begin{equation}
f'(\alpha)\,b^2=2s\ \ (\text{latent part}),\qquad
f'(\alpha)\,b^2=2s-\frac32\ \ (\text{total}).
\label{eq:peak}
\end{equation}
The first right-hand side is positive, and the second is positive when $kT<\frac43E_D$. Then $f'(\alpha)>0$, which means
\begin{equation}
\alpha<2-\sqrt2 .
\end{equation}
This limit is 0.586. The peak thus lies in the freeze-out range, where a substantial part of the donors is still neutral.

\textbf{A bound for hand calculation.} The function $f$ is largest at $\alpha=2-\sqrt2$, where it equals $3-2\sqrt2$. Hence $C_{\rm lat}\le(3-2\sqrt2)\,N_Dk\,b^2$ at every temperature.

\section{A worked model}

Take a model semiconductor with these assumed parameters: a donor density of 10¹⁶ cm$^{-3}$, an ionisation energy of 50 meV, a neutral-donor degeneracy of 2, and $N_c$ equal to 2 × 10¹⁹ cm$^{-3}$ at the reference temperature $T_r$ of 300 K. The calculation proceeds in three moves: scale $N_c$ by $(T/T_r)^{3/2}$, obtain $\alpha$ from (\ref{eq:alpha}), and insert it into (\ref{eq:C}).

\begin{center}
\begin{tabular}{cccc}
$T$ (K) & $\alpha$ & $C_{\rm lat}/N_Dk$ & $C/N_Dk$\\
\hline
50 & 0.0246 & 2.09 & 2.12\\
75 & 0.208 & 7.84 & 8.15\\
100 & 0.525 & 9.02 & 9.80\\
150 & 0.892 & 2.50 & 3.84\\
300 & 0.993 & 0.0794 & 1.57\\
\end{tabular}
\end{center}

\textbf{Peak.} The latent part is largest at 91.3 K and the total at 92.9 K. At the maximum of the total, $\alpha$ is 0.435, below the limit just derived. There $C/N_Dk$ is 10.1, more than the value $3/2$ of a fully ionised classical gas. In absolute terms the peak is 1.39 × 10⁻⁶ J\,cm$^{-3}$\,K$^{-1}$.

\textbf{Fluctuation check.} At the temperature of that maximum, summing the weights (\ref{eq:w}) directly for 200 donors and computing the energy variance gives $C/N_Dk$ equal to 10.1. This agrees with (\ref{eq:C}) to within one per cent.

\textbf{Latent energy.} To evaluate the mean in (\ref{eq:latent}), $T$ is needed as a function of $\alpha$. Let $A=N_c(T_r)/(gN_D)$. Raising (\ref{eq:mass}) to the power $2/3$ and rearranging gives
\begin{equation}
\frac{2s}{3}\,e^{2s/3}=\frac{2E_D}{3kT_r}\left[\frac{A(1-\alpha)}{\alpha^2}\right]^{2/3}.
\end{equation}
The Lambert function $W$, defined by $W(z)e^{W(z)}=z$, solves this:
\begin{equation}
\frac{E_D}{kT}=\frac32\,W\!\left(\frac{2E_D}{3kT_r}\left[\frac{A(1-\alpha)}{\alpha^2}\right]^{2/3}\right).
\end{equation}
Between 30 K and 300 K the latent energy is 1.01 × 10⁻⁴ J\,cm$^{-3}$. Divided by the number of donors ionised in this interval, it amounts to 63.4 meV per electron. The excess over $E_D$ is the mean of $\frac32kT$, the kinetic energy that each electron receives on entering the band.

\textbf{Check of the premise.} Boltzmann occupation requires $n/N_c\ll1$. In this temperature interval the largest value of $n/N_c$ is 0.00145, less than 1/100, so the model stays within the nondegenerate premise of both derivations.